# Lead self-energy in a nonorthogonal localised basis: test program

```python
"""
Lead self-energy in a nonorthogonal localised basis.
Result under test:
  G_DD = inv(z S_DD - H_DD - Sigma_L - Sigma_R),
  Sigma_L = (z S_DL - H_DL) g_L (z S_LD - H_LD), g_L = inv(z S_LL - H_LL),
with z = E + i eta, H the Hamiltonian matrix, S the overlap matrix,
D the device and L, R two leads without direct mutual blocks.
Example: effective-mass tunnelling in a short silicon nanowire channel,
in linear hat functions divided by sqrt(h), where h is the mesh spacing.
Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh

inv = np.linalg.inv
dag = lambda matrix: matrix.conj().T

# ---------- General block algebra on a random nonorthogonal system ----------
rng = np.random.default_rng(3)


def random_hermitian(n):
    m = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return m + dag(m)


L, D, R = slice(0, 4), slice(4, 7), slice(7, 12)
S = np.eye(12) + 0.03 * random_hermitian(12)
H = 0.5 * random_hermitian(12)
for matrix in (S, H):
    matrix[L, R] = 0
    matrix[R, L] = 0
assert np.linalg.eigvalsh(S).min() > 0


def block_sigma(z, lead):
    g = inv(z * S[lead, lead] - H[lead, lead])
    return (z * S[D, lead] - H[D, lead]) @ g @ (z * S[lead, D] - H[lead, D])


eta_test = 0.1
z = 0.4 + 1j * eta_test
G_from_sigma = inv(z * S[D, D] - H[D, D] - block_sigma(z, L) - block_sigma(z, R))
G_full = inv(z * S - H)[D, D]
block_error = np.abs(G_from_sigma - G_full).max()
assert block_error < 1e-10

# Additivity must fail when the leads are coupled directly.
H_direct = H.copy()
H_direct[L, R] = 0.5
H_direct[R, L] = 0.5
direct_change = np.abs(inv(z * S - H_direct)[D, D] - G_from_sigma).max()
assert direct_change > 1e-3

# Separation into a polynomial and a decaying part.
X = inv(S[L, L]) @ S[L, D]
K = H[L, D] - H[L, L] @ X
g_L = inv(z * S[L, L] - H[L, L])
split = (dag(X) @ (z * S[L, L] - H[L, L]) @ X - dag(X) @ K - dag(K) @ X
         + dag(K) @ g_L @ K)
sigma_L = block_sigma(z, L)
assert np.allclose(split, sigma_L, atol=1e-10)
gamma_split = (-2 * eta_test * dag(X) @ S[L, L] @ X
               + dag(K) @ (1j * (g_L - dag(g_L))) @ K)
assert np.allclose(1j * (sigma_L - dag(sigma_L)), gamma_split, atol=1e-10)
z_large = 1e7 + 0j
assert np.allclose(block_sigma(z_large, L) / z_large,
                   S[D, L] @ inv(S[L, L]) @ S[L, D], atol=1e-5)

# ---------- Two-orbital periodic wire: T counts open Bloch channels ----------
S0 = np.array([[1.0, 0.1], [0.1, 1.0]])
S1 = np.array([[0.15, 0.05], [-0.05, 0.12]])
H0 = np.array([[0.0, 0.2], [0.2, 1.0]])
H1 = np.array([[-0.8, 0.3], [-0.2, -0.5]])


def surface_green(onsite, outward, inward):
    surface, bulk = onsite.copy(), onsite.copy()
    out, back = outward.copy(), inward.copy()
    for _ in range(80):
        middle = inv(bulk)
        surface = surface - out @ middle @ back
        bulk = bulk - out @ middle @ back - back @ middle @ out
        out, back = -out @ middle @ out, -back @ middle @ back
        if max(np.abs(out).max(), np.abs(back).max()) < 1e-14:
            break
    else:
        raise AssertionError("decimation did not converge")
    return inv(surface)


bands = []
for theta in np.linspace(-np.pi, np.pi, 801):
    phase = np.exp(1j * theta)
    Hk = H0 + H1 * phase + H1.T / phase
    Sk = S0 + S1 * phase + S1.T / phase
    bands.append(eigh(Hk, Sk, eigvals_only=True))
bands = np.array(bands)


def open_channels(E):
    return int(np.sum((bands[:-1] < E) & (bands[1:] >= E)))


channel_counts, channel_error = set(), 0.0
for E in np.linspace(-1.1, 2.5, 19):
    count = open_channels(E)
    if open_channels(E - 0.03) != count or open_channels(E + 0.03) != count:
        continue
    zw = E + 1e-6j
    onsite, right, left = zw * S0 - H0, zw * S1 - H1, zw * S1.T - H1.T
    g_right = surface_green(onsite, right, left)
    g_left = surface_green(onsite, left, right)
    sig_right, sig_left = right @ g_right @ left, left @ g_left @ right
    gam_right = 1j * (sig_right - dag(sig_right))
    gam_left = 1j * (sig_left - dag(sig_left))
    spectral = 1j * (g_right - dag(g_right))
    assert np.allclose(gam_right, right @ spectral @ dag(right), atol=1e-4)
    assert np.linalg.eigvalsh(gam_right).min() > -1e-4
    G = inv(onsite - sig_right - sig_left)
    T_wire = np.trace(gam_right @ G @ gam_left @ dag(G)).real
    channel_error = max(channel_error, abs(T_wire - count))
    channel_counts.add(count)
assert {1, 2} <= channel_counts
assert channel_error < 1e-4

# ---------- Silicon channel in the hat-function basis ----------
hbar2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
mass, mass_heavy = 0.19, 0.92
length, barrier, bias = 5.0, 0.30, 0.05
fermi, temperature, valleys = 0.05, 300.0, 4
E0, h0 = 0.10, 0.25
zero_shift = -4.0


def lead_quantities(E, U, h, eta=1e-10):
    kinetic = hbar2_2m0 / mass / h**2
    ze = E + 1j * eta
    a = ze * 2 / 3 - (2 * kinetic + 2 * U / 3)
    hop = -kinetic + U / 6
    b = ze / 6 - hop
    x = -a / (2 * b)
    root = np.sqrt(x * x - 1)
    lam = x + root if abs(x + root) < 1 else x - root
    g = -lam / b
    return a, b, lam, g, b * b * g, hop


def channel_elements(h, buffer=0, shape="flat"):
    n = int(round(length / h))
    x = (np.arange(n) + 0.5) / n
    if shape == "flat":
        inside = np.full(n, barrier)
    else:
        inside = barrier * (1 - (2 * x - 1)**2) - bias * x
    return np.concatenate([np.zeros(1 + buffer), inside,
                           np.full(1 + buffer, -bias)])


def transmit(E, elements, h, shift=0.0, drop_overlap=False):
    """Return T and the flux through each link inside the device."""
    V, E = elements + shift, E + shift
    kinetic = hbar2_2m0 / mass / h**2
    diagonal = E * 2 / 3 - 2 * kinetic - (V[:-1] + V[1:]) / 3
    link = E / 6 + kinetic - V[1:-1] / 6
    M = (np.diag(diagonal) + np.diag(link, 1) + np.diag(link, -1)).astype(complex)
    gammas = []
    for site, U in ((0, V[0]), (-1, V[-1])):
        _, _, _, g, sigma, hop = lead_quantities(E, U, h)
        if drop_overlap:
            sigma = hop * hop * g
        M[site, site] -= sigma
        gammas.append(-2 * sigma.imag)
    source = np.zeros(len(diagonal), dtype=complex)
    source[0] = np.sqrt(gammas[0])
    psi = np.linalg.solve(M, source)
    flux = 2 * np.imag(psi[:-1].conj() * link * psi[1:])
    return gammas[1] * abs(psi[-1])**2, flux


def continuum_T(E, m=mass):
    """Match wave and slope at both edges of the flat barrier."""
    c = hbar2_2m0 / m
    k1, k2 = np.sqrt(E / c), np.sqrt((E + bias) / c)
    q = np.sqrt((barrier - E) / c + 0j)
    psi = np.cosh(q * length) - 1j * k2 / q * np.sinh(q * length)
    slope = -q * np.sinh(q * length) + 1j * k2 * np.cosh(q * length)
    incoming = (psi + slope / (1j * k1)) / 2
    return k2 / (k1 * np.abs(incoming)**2)


# Closed-form surface function against a long explicit lead.
a_t, b_t, _, g_t, _, _ = lead_quantities(E0, 0.0, h0, eta=0.05)
sites = 600
long_lead = a_t * np.eye(sites) + b_t * (np.eye(sites, k=1) + np.eye(sites, k=-1))
first = np.zeros(sites, dtype=complex)
first[0] = 1
assert abs(np.linalg.solve(long_lead, first)[0] - g_t) < 1e-10

# Broadening against the slope of the generalized band energy.
a, b, lam, g, sigma, hop = lead_quantities(E0, 0.0, h0)
aR, bR, lamR, gR, sigmaR, hopR = lead_quantities(E0, -bias, h0)
theta0 = np.angle(lam)
kin0 = hbar2_2m0 / mass / h0**2
norm = lambda t: 2 / 3 + np.cos(t) / 3
band = lambda t: (2 * kin0 - 2 * kin0 * np.cos(t)) / norm(t)
slope0 = (band(theta0 + 1e-5) - band(theta0 - 1e-5)) / 2e-5
gamma0 = -2 * sigma.imag
assert abs(gamma0 - slope0 * norm(theta0)) < 1e-6
velocity = slope0 * const.e * h0 * 1e-9 / const.hbar

# Flux conservation, boundary independence and energy-zero independence.
T0, flux0 = transmit(E0, channel_elements(h0), h0)
assert np.allclose(flux0, T0, rtol=1e-6, atol=0)
T_buffer, _ = transmit(E0, channel_elements(h0, buffer=7), h0)
assert abs(T_buffer / T0 - 1) < 1e-6
T_shift, _ = transmit(E0, channel_elements(h0), h0, shift=zero_shift)
assert abs(T_shift / T0 - 1) < 1e-6
naive0, _ = transmit(E0, channel_elements(h0), h0, drop_overlap=True)
naive4, _ = transmit(E0, channel_elements(h0), h0, zero_shift, True)
perfect, _ = transmit(E0, np.zeros(2), h0)
perfect_naive0, _ = transmit(E0, np.zeros(2), h0, drop_overlap=True)
perfect_naive4, _ = transmit(E0, np.zeros(2), h0, zero_shift, True)
assert abs(perfect - 1) < 1e-6
assert perfect_naive4 < 0.9 and abs(naive4 / naive0 - 1) > 0.2

# Mesh convergence to the independent continuum result.
T_exact = float(continuum_T(E0))
meshes = [0.5, 0.25, 0.125]
T_mesh = [transmit(E0, channel_elements(h), h)[0] for h in meshes]
errors = [abs(T - T_exact) for T in T_mesh]
error_ratio = errors[1] / errors[2]
assert abs(error_ratio - 4) < 0.2

# ---------- Landauer current ----------
nodes, weights = np.polynomial.legendre.leggauss(80)
low_E, low_w = barrier * (nodes + 1) / 2, barrier * weights / 2
high_E, high_w = barrier + 0.35 * (nodes + 1), 0.35 * weights
energies, quad = np.r_[low_E, high_E], np.r_[low_w, high_w]
k_eV = const.k / const.e


def contributions(T_values, temp=temperature, offset=0.0, degeneracy=valleys):
    """Current in nA per quadrature node; offset raises the subband edge."""
    occupation = lambda mu: 1 / (np.exp((energies - mu + offset)
                                         / (k_eV * temp)) + 1)
    window = occupation(fermi) - occupation(fermi - bias)
    return (2 * degeneracy * const.e**2 / const.h * 1e9
            * quad * T_values * window)


h_fine = 0.1
T_green = np.array([transmit(E, channel_elements(h_fine), h_fine)[0]
                    for E in energies])
parts = contributions(T_green)
current = parts.sum()
tunnel_share = parts[:len(nodes)].sum() / current
T_wave = continuum_T(energies)
current_wave = contributions(T_wave).sum()
assert abs(current / current_wave - 1) < 0.01

# ---------- Size of neglected effects ----------
alpha, width, mobility, gap = 0.5, 4.0, 200.0, 1.12
kappa = np.sqrt((barrier - E0) * mass / hbar2_2m0)
kappa_np = kappa * np.sqrt(1 - alpha * (barrier - E0))
nonparabolic = np.exp(2 * (kappa - kappa_np) * length)
T_flat_fine, _ = transmit(E0, channel_elements(h_fine), h_fine)
T_round, _ = transmit(E0, channel_elements(h_fine, shape="round"), h_fine)
confinement = np.pi**2 * hbar2_2m0 / width**2
second_edge = 3 * confinement / mass_heavy
heavy_edge = confinement * (1 / mass - 1 / mass_heavy)
second_ratio = contributions(T_wave, offset=second_edge).sum() / current_wave
heavy_ratio = contributions(continuum_T(energies, mass_heavy),
                            offset=heavy_edge, degeneracy=2).sum() / current_wave
hot_ratio = contributions(T_wave, temp=400.0).sum() / current_wave
relax_time = mobility * 1e-4 * mass * const.m_e / const.e
thermal_speed = np.sqrt(const.k * temperature / (mass * const.m_e))
free_path = thermal_speed * relax_time * 1e9
valence_margin = -bias - (barrier - gap)

# ---------- Printed results ----------
cf = lambda value: f"{value.real:.5f} {value.imag:+.5f}i"
print(f"Random blocks: largest error of G_DD = {block_error:.1e} 1/eV")
print(f"Change of G_DD by direct lead coupling = {direct_change:.3f} 1/eV")
print(f"Two-orbital wire: channel numbers tested = {sorted(channel_counts)}")
print(f"Two-orbital wire: largest error of T = {channel_error:.1e}")
print(f"Transport mass = {mass} m0; heavy mass = {mass_heavy} m0")
print(f"Channel length = {length} nm; barrier = {barrier} eV")
print(f"Drain bias = {bias} V; source Fermi level = {fermi} eV")
print(f"Temperature = {temperature} K; valleys = {valleys}")
print(f"Energy E = {E0} eV; mesh spacing h = {h0} nm")
print(f"hbar^2/(2 m h^2) = {kin0:.5f} eV")
print(f"Overlap S0 = {2/3:.5f}, S1 = {1/6:.5f}")
print(f"Source H0 = {2*kin0:.5f} eV, H1 = {hop:.5f} eV")
print(f"Source a = {a.real:.5f} eV, b = E S1-H1 = {b.real:.5f} eV")
print(f"Source phase theta = {theta0:.5f} rad; lambda = {cf(lam)}")
print(f"Source surface g = {cf(g)} 1/eV")
print(f"Source Sigma = {cf(sigma)} eV; Gamma = {gamma0:.5f} eV")
print(f"Source dE/dtheta = {slope0:.5f} eV; S(theta) = {norm(theta0):.5f}")
print(f"Source group velocity = {velocity:.3e} m/s")
print(f"Drain H1 = {hopR:.5f} eV; b = {bR.real:.5f} eV")
print(f"Drain Sigma = {cf(sigmaR)} eV; Gamma = {-2*sigmaR.imag:.5f} eV")
print(f"Barrier T at h = {h0} nm: {T0:.5e}")
print(f"Same T with energy zero moved: {T_shift:.5e}")
print(f"Energy shift c used for moved zero = {zero_shift} eV")
print(f"Barrier T without E*S in coupling, source zero: {naive0:.5e}")
print(f"Barrier T without E*S in coupling, moved zero: {naive4:.5e}")
print(f"Perfect wire T, full coupling: {perfect:.6f}")
print(f"Perfect wire T without E*S, source zero: {perfect_naive0:.6f}")
print(f"Perfect wire T without E*S, moved zero: {perfect_naive4:.6f}")
for h, T in zip(meshes, T_mesh):
    print(f"Mesh h = {h} nm: T = {T:.5e}, error = {100*(T/T_exact-1):.2f} %")
print(f"Continuum wave matching: T = {T_exact:.5e}")
print(f"Error ratio on halving h from 0.25 nm = {error_ratio:.3f}")
print(f"Current, Green function, h = {h_fine} nm: {current:.4f} nA")
print(f"Current, continuum waves: {current_wave:.4f} nA")
print(f"Share of current below barrier top = {100*tunnel_share:.1f} %")
print(f"Decay constant in barrier at E = {kappa:.4f} 1/nm")
print(f"Nonparabolicity used = {alpha} 1/eV")
print(f"Nonparabolicity, wide-wire limit without confinement: T factor from exponent = {nonparabolic:.2f}")
print(f"Parabolic barrier of same foot width plus linear bias drop: T factor = {T_round/T_flat_fine:.1f}")
print(f"Wire width for subband estimates = {width} nm")
print(f"Second subband: edge +{second_edge:.4f} eV, current ratio {second_ratio:.4f}")
print(f"Heavy valleys: edge +{heavy_edge:.4f} eV, current ratio {heavy_ratio:.2e}")
print(f"Current ratio 400 K to 300 K, fixed Fermi level = {hot_ratio:.2f}")
print(f"Rough mobility = {mobility} cm2/Vs; scattering length at speed sqrt(kT/m) = {free_path:.2f} nm")
print(f"Rough band gap = {gap} eV; drain edge above channel valence top")
print(f"  by {valence_margin:.2f} eV (band-to-band tunnelling margin)")
print("checks complete")
```

Printed output:

```
Random blocks: largest error of G_DD = 8.9e-16 1/eV
Change of G_DD by direct lead coupling = 0.319 1/eV
Two-orbital wire: channel numbers tested = [1, 2]
Two-orbital wire: largest error of T = 6.1e-06
Transport mass = 0.19 m0; heavy mass = 0.92 m0
Channel length = 5.0 nm; barrier = 0.3 eV
Drain bias = 0.05 V; source Fermi level = 0.05 eV
Temperature = 300.0 K; valleys = 4
Energy E = 0.1 eV; mesh spacing h = 0.25 nm
hbar^2/(2 m h^2) = 3.20841 eV
Overlap S0 = 0.66667, S1 = 0.16667
Source H0 = 6.41681 eV, H1 = -3.20841 eV
Source a = -6.35015 eV, b = E S1-H1 = 3.22507 eV
Source phase theta = 0.17632 rad; lambda = 0.98450 +0.17540i
Source surface g = -0.30526 -0.05439i 1/eV
Source Sigma = -3.17507 -0.56569i eV; Gamma = 1.13138 eV
Source dE/dtheta = 1.13726 eV; S(theta) = 0.99483
Source group velocity = 4.320e+05 m/s
Drain H1 = -3.21674 eV; b = 3.23341 eV
Drain Sigma = -3.15841 -0.69238i eV; Gamma = 1.38475 eV
Barrier T at h = 0.25 nm: 1.66926e-04
Same T with energy zero moved: 1.66926e-04
Energy shift c used for moved zero = -4.0 eV
Barrier T without E*S in coupling, source zero: 1.50106e-04
Barrier T without E*S in coupling, moved zero: 2.70176e-04
Perfect wire T, full coupling: 1.000000
Perfect wire T without E*S, source zero: 0.996594
Perfect wire T without E*S, moved zero: 0.251528
Mesh h = 0.5 nm: T = 1.53065e-04, error = -10.84 %
Mesh h = 0.25 nm: T = 1.66926e-04, error = -2.77 %
Mesh h = 0.125 nm: T = 1.70485e-04, error = -0.70 %
Continuum wave matching: T = 1.71680e-04
Error ratio on halving h from 0.25 nm = 3.979
Current, Green function, h = 0.1 nm: 1.0730 nA
Current, continuum waves: 1.0762 nA
Share of current below barrier top = 87.4 %
Decay constant in barrier at E = 0.9987 1/nm
Nonparabolicity used = 0.5 1/eV
Nonparabolicity, wide-wire limit without confinement: T factor from exponent = 1.67
Parabolic barrier of same foot width plus linear bias drop: T factor = 43.9
Wire width for subband estimates = 4.0 nm
Second subband: edge +0.0766 eV, current ratio 0.0728
Heavy valleys: edge +0.0981 eV, current ratio 1.96e-03
Current ratio 400 K to 300 K, fixed Fermi level = 4.18
Rough mobility = 200.0 cm2/Vs; scattering length at speed sqrt(kT/m) = 3.34 nm
Rough band gap = 1.12 eV; drain edge above channel valence top
  by 0.77 eV (band-to-band tunnelling margin)
checks complete
```
